# Steady removal per cycle in atomic-layer etching with incomplete steps: a numerical check

```python
"""
Atomic-layer etching with incomplete steps.
Result under test: if each cycle modifies a fraction a of the bare sites and
then removes a fraction b of the modified sites, the steady removal per cycle
is r = a*b/(a + b - a*b) of the saturated value (one layer per cycle).
Symbols: theta = modified fraction just after modification,
q = (1-a)*(1-b) = factor by which a deviation shrinks per cycle,
rho = chance that a leftover modified site reverts to bare between cycles.
The example uses rough process values for Ga2O3, BCl3 gas and argon ions.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def steady_removal(a, b):
    return a * b / (a + b - a * b)


def simulate_sites(a, b, rng, sites=20000, skip=60, cycles=200):
    """Follow individual sites with random numbers; mean removal per cycle."""
    modified = np.zeros(sites, dtype=bool)
    count = 0
    for cycle in range(skip + cycles):
        modified |= rng.random(sites) < a
        gone = modified & (rng.random(sites) < b)
        modified &= ~gone
        if cycle >= skip:
            count += gone.sum()
    return count / (sites * cycles)


def layer_statistics(a, b, cycles):
    """Exact distribution of layers removed from one column, fresh start."""
    bare = np.zeros(cycles + 1)
    modified = np.zeros(cycles + 1)
    bare[0] = 1.0
    for _ in range(cycles):
        converted = a * bare
        bare = bare - converted
        modified = modified + converted
        gone = b * modified
        modified = modified - gone
        bare[1:] += gone[:-1]
    prob = bare + modified
    layers = np.arange(cycles + 1)
    mean = prob @ layers
    return mean, prob @ (layers - mean) ** 2


def matrix_cycle(a, b, rho):
    """Steady removal and second eigenvalue from the transition matrix."""
    modify = np.array([[1 - a, 0.0], [a, 1.0]])
    remove = np.array([[1.0, b], [0.0, 1 - b]])
    revert = np.array([[1.0, rho], [0.0, 1 - rho]])
    values, vectors = np.linalg.eig(revert @ remove @ modify)
    order = np.argsort(-values.real)
    steady = vectors[:, order[0]].real
    steady = steady / steady.sum()
    return b * (modify @ steady)[1], values[order[1]].real


def integrate_step(theta, k_mod, k_rem, k_bare, duration, order=1, n=200):
    """Runge-Kutta integration of the site rate equations over one step."""
    def slope(x):
        free = 1 - x
        return (k_mod * free ** order - k_rem * x,
                k_rem * x + k_bare * free)
    dt = duration / n
    removed = 0.0
    for _ in range(n):
        s1 = slope(theta)
        s2 = slope(theta + dt * s1[0] / 2)
        s3 = slope(theta + dt * s2[0] / 2)
        s4 = slope(theta + dt * s3[0])
        theta += dt * (s1[0] + 2 * s2[0] + 2 * s3[0] + s4[0]) / 6
        removed += dt * (s1[1] + 2 * s2[1] + 2 * s3[1] + s4[1]) / 6
    return theta, removed


def periodic_removal(k_mod, t_mod, k_rem, t_rem, k_leak=0.0, k_bare=0.0,
                     order=1, cycles=40):
    """Repeat dose and removal steps until the removal per cycle is steady."""
    theta = 0.0
    for _ in range(cycles):
        theta, _ = integrate_step(theta, k_mod, 0.0, 0.0, t_mod, order)
        theta, removed = integrate_step(theta, k_leak, k_rem, k_bare, t_rem)
    return removed


# ---------- tests of the general result ----------
rng = np.random.default_rng(7)
largest_mc_error = 0.0
for a, b in [(0.3, 0.2), (0.05, 0.9), (0.8, 0.7)]:
    r = steady_removal(a, b)
    q = (1 - a) * (1 - b)
    mc_error = abs(simulate_sites(a, b, rng) - r)
    largest_mc_error = max(largest_mc_error, mc_error)
    # sampling error of the mean is about 2e-4, so this allows several sigma
    assert mc_error < 1.5e-3

    # waiting time of a site by explicit summation over both waits
    first = np.arange(1, 1001)[:, None]
    extra = np.arange(0, 1000)[None, :]
    weight = a * (1 - a) ** (first - 1) * b * (1 - b) ** extra
    wait = first + extra
    mean_wait = (weight * wait).sum()
    var_wait = (weight * (wait - mean_wait) ** 2).sum()
    assert abs(mean_wait - (1 / a + 1 / b - 1)) < 1e-8
    assert abs(mean_wait * r - 1) < 1e-8
    assert abs(var_wait - ((1 - a) / a**2 + (1 - b) / b**2)) < 1e-7

    # approach to the steady state and growth of the column variance
    for n in (1, 3, 10):
        total = n * r - (r - a * b) * (1 - q**n) / (1 - q)
        assert abs(layer_statistics(a, b, n)[0] - total) < 1e-11
    mean1, var1 = layer_statistics(a, b, 150)
    mean2, var2 = layer_statistics(a, b, 300)
    assert abs((mean2 - mean1) / 150 - r) < 1e-10
    assert abs((var2 - var1) / 150 - var_wait * r**3) < 1e-8

    # transition matrices, with and without loss of memory
    for rho in (0.0, 0.4, 1.0):
        removal, second = matrix_cycle(a, b, rho)
        keep = q * (1 - rho)
        assert abs(removal - a * b / (1 - keep)) < 1e-11
        assert abs(second - keep) < 1e-11

    # bounds and logarithmic sensitivities by central differences
    assert a * b <= r <= min(a, b)
    d = 1e-5
    sens_a = (np.log(steady_removal(a * (1 + d), b))
              - np.log(steady_removal(a * (1 - d), b))) / (2 * d)
    sens_b = (np.log(steady_removal(a, b * (1 + d)))
              - np.log(steady_removal(a, b * (1 - d)))) / (2 * d)
    assert abs(sens_a - r / a) < 1e-7 and abs(sens_b - r / b) < 1e-7

# ---------- example: rough process values ----------
density = 5.9e3                 # kg/m3, rough value for Ga2O3
formula_mass = (2 * 69.723 + 3 * 15.999) * const.atomic_mass
gas_mass = (10.81 + 3 * 35.45) * const.atomic_mass
pressure_mtorr = 1.0
temperature = 300.0             # K, gas and wafer
reaction_probability = 0.01
dose_time = 1.0                 # s
ion_current = 0.1               # mA/cm2, singly charged argon ions
ion_yield = 0.20                # modified sites removed per ion, all modified
ion_time = 10.0                 # s
purge_time = 10.0               # s, both purges together

volume_per_ga = formula_mass / density / 2
layer = volume_per_ga ** (1 / 3)
site_density = layer ** -2
gas_flux = (pressure_mtorr * 1e-3 * const.torr
            / np.sqrt(2 * np.pi * gas_mass * const.k * temperature))
ion_flux = ion_current * 10 / const.e
k_mod = reaction_probability * gas_flux / site_density
k_rem = ion_yield * ion_flux / site_density
a = 1 - np.exp(-k_mod * dose_time)
b = 1 - np.exp(-k_rem * ion_time)
r = steady_removal(a, b)
q = (1 - a) * (1 - b)
layer_nm = layer * 1e9
assert abs(periodic_removal(k_mod, dose_time, k_rem, ion_time) - r) < 1e-8

mean100, var100 = layer_statistics(a, b, 100)
r_double = steady_removal(1 - np.exp(-2 * k_mod * dose_time),
                          1 - np.exp(-2 * k_rem * ion_time))

# sputtering of bare sites during the ion step
bare_yield = 0.01
k_bare = bare_yield * ion_flux / site_density
sputter_extra = k_bare * (ion_time - r / k_rem)
with_sputter = periodic_removal(k_mod, dose_time, k_rem, ion_time,
                                k_bare=k_bare)
assert abs(with_sputter - r - sputter_extra) < 1e-8

# residual reactive gas during the ion step
leak_ratio = 1e-3
k_leak = leak_ratio * k_mod
k_sum = k_rem + k_leak
theta_eq = k_leak / k_sum
decay = np.exp(-k_sum * ion_time)
theta_leak = (a + (1 - a) * theta_eq * (1 - decay)) / (1 - (1 - a) * decay)
r_leak = k_rem * (theta_eq * ion_time
                  + (theta_leak - theta_eq) * (1 - decay) / k_sum)
assert abs(periodic_removal(k_mod, dose_time, k_rem, ion_time,
                            k_leak=k_leak) - r_leak) < 1e-8

# modification that needs a pair of adjacent bare sites (mean field)
dose = k_mod * dose_time
a_fresh = dose / (1 + dose)


def pair_balance(theta):
    bare_before = 1 - (1 - b) * theta
    return 1 - theta - bare_before / (1 + dose * bare_before)


theta_pair = brentq(pair_balance, 0.0, 1.0, xtol=1e-14)
r_pair = b * theta_pair
r_pair_formula = steady_removal(a_fresh, b)
bare_pair = 1 - (1 - b) * theta_pair
a_pair = dose * bare_pair / (1 + dose * bare_pair)
assert abs(periodic_removal(k_mod, dose_time, k_rem, ion_time, order=2)
           - r_pair) < 1e-7
assert abs(steady_removal(a_pair, b) - r_pair) < 1e-10
assert r_pair < r_pair_formula

# ion flux 20 percent below and above the nominal value
r_low, r_high = [steady_removal(a, 1 - np.exp(-f * k_rem * ion_time))
                 for f in (0.8, 1.2)]

# thermal loss of the modified layer with an assumed barrier
barrier_ev = 1.2
attempt = 1e13                  # 1/s
cycle_time = dose_time + ion_time + purge_time
k_ev = const.k / const.e


def thermal_loss(temp):
    return -np.expm1(-attempt * cycle_time * np.exp(-barrier_ev / k_ev / temp))


t_limit = brentq(lambda temp: thermal_loss(temp) - 0.01, 250.0, 700.0)
t_formula = barrier_ev / (k_ev * np.log(attempt * cycle_time
                                        / -np.log(0.99)))
assert abs(t_limit - t_formula) < 1e-6

# ---------- printed numbers ----------
print(f"largest random-simulation error in r: {largest_mc_error:.1e}")
print(f"Ga2O3 density (rough): {density / 1e3:.1f} g/cm3")
print(f"volume per Ga: {volume_per_ga * 1e27:.4f} nm3")
print(f"layer height h: {layer_nm:.3f} nm")
print(f"site density: {site_density * 1e-4:.3e} 1/cm2")
print(f"BCl3 pressure: {pressure_mtorr:.1f} mTorr")
print(f"gas and wafer temperature: {temperature:.0f} K")
print(f"BCl3 flux: {gas_flux * 1e-4:.3e} 1/(cm2 s)")
print(f"reaction probability: {reaction_probability:.3f}")
print(f"dose time: {dose_time:.1f} s")
print(f"modification rate: {k_mod:.3f} 1/s")
print(f"ion current density: {ion_current:.2f} mA/cm2")
print(f"ion flux: {ion_flux * 1e-4:.3e} 1/(cm2 s)")
print(f"yield on modified sites: {ion_yield:.2f} sites/ion")
print(f"ion time: {ion_time:.1f} s")
print(f"removal rate: {k_rem:.4f} 1/s")
print(f"fraction a: {a:.4f}")
print(f"fraction b: {b:.4f}")
print(f"product ab (first cycle): {a * b:.4f}")
print(f"a+b-ab: {a + b - a * b:.4f}")
print(f"steady theta after dose: {r / b:.4f}")
print(f"steady removal r: {r:.4f} layers/cycle")
print(f"mean wait 1/r: {1 / r:.4f} cycles")
print(f"memory factor q: {q:.4f}")
print(f"first-cycle removal: {a * b * layer_nm:.4f} nm")
print(f"steady removal: {r * layer_nm:.4f} nm/cycle")
print(f"steady removal: {r * layer_nm * 10:.3f} angstrom/cycle")
print(f"sensitivity to a, r/a: {r / a:.3f}")
print(f"sensitivity to b, r/b: {r / b:.3f}")
print(f"depth after 100 cycles: {mean100 * layer_nm:.2f} nm")
print(f"column rms after 100 cycles: {np.sqrt(var100) * layer_nm:.2f} nm")
print(f"r with both times doubled: {r_double:.4f} layers/cycle")
print(f"yield on bare sites: {bare_yield:.3f} sites/ion")
print(f"bare sputtering adds: {sputter_extra:.4f} layers/cycle")
print(f"bare sputtering, relative: {100 * sputter_extra / r:.2f} %")
print(f"residual BCl3 pressure: {leak_ratio * pressure_mtorr:.1e} mTorr")
print(f"r with residual gas: {r_leak:.4f} layers/cycle")
print(f"residual gas, relative: {100 * (r_leak / r - 1):.2f} %")
print(f"pair sites, a on fresh surface: {a_fresh:.4f}")
print(f"pair sites, a in steady state: {a_pair:.4f}")
print(f"pair sites, r from fresh a: {r_pair_formula:.4f} layers/cycle")
print(f"pair sites, mean-field r: {r_pair:.4f} layers/cycle")
print(f"pair sites, overestimate: {100 * (r_pair_formula / r_pair - 1):.2f} %")
print(f"r at ion flux -20 %: {r_low:.4f} layers/cycle")
print(f"r at ion flux +20 %: {r_high:.4f} layers/cycle")
print(f"assumed thermal barrier: {barrier_ev:.1f} eV")
print(f"assumed attempt rate: {attempt:.0e} 1/s")
print(f"full cycle time: {cycle_time:.0f} s")
print(f"thermal loss per cycle at 300 K: {thermal_loss(temperature):.1e}")
print(f"temperature for 1 % thermal loss: {t_limit:.0f} K")
print("success")
```

It prints:

```
largest random-simulation error in r: 3.7e-04
Ga2O3 density (rough): 5.9 g/cm3
volume per Ga: 0.0264 nm3
layer height h: 0.298 nm
site density: 1.129e+15 1/cm2
BCl3 pressure: 1.0 mTorr
gas and wafer temperature: 300 K
BCl3 flux: 1.874e+17 1/(cm2 s)
reaction probability: 0.010
dose time: 1.0 s
modification rate: 1.660 1/s
ion current density: 0.10 mA/cm2
ion flux: 6.242e+14 1/(cm2 s)
yield on modified sites: 0.20 sites/ion
ion time: 10.0 s
removal rate: 0.1106 1/s
fraction a: 0.8099
fraction b: 0.6692
product ab (first cycle): 0.5420
a+b-ab: 0.9371
steady theta after dose: 0.8643
steady removal r: 0.5783 layers/cycle
mean wait 1/r: 1.7291 cycles
memory factor q: 0.0629
first-cycle removal: 0.1613 nm
steady removal: 0.1722 nm/cycle
steady removal: 1.722 angstrom/cycle
sensitivity to a, r/a: 0.714
sensitivity to b, r/b: 0.864
depth after 100 cycles: 17.20 nm
column rms after 100 cycles: 1.33 nm
r with both times doubled: 0.8618 layers/cycle
yield on bare sites: 0.010 sites/ion
bare sputtering adds: 0.0264 layers/cycle
bare sputtering, relative: 4.56 %
residual BCl3 pressure: 1.0e-03 mTorr
r with residual gas: 0.5817 layers/cycle
residual gas, relative: 0.57 %
pair sites, a on fresh surface: 0.6241
pair sites, a in steady state: 0.5648
pair sites, r from fresh a: 0.4769 layers/cycle
pair sites, mean-field r: 0.4415 layers/cycle
pair sites, overestimate: 8.02 %
r at ion flux -20 %: 0.5161 layers/cycle
r at ion flux +20 %: 0.6267 layers/cycle
assumed thermal barrier: 1.2 eV
assumed attempt rate: 1e+13 1/s
full cycle time: 21 s
thermal loss per cycle at 300 K: 1.5e-06
temperature for 1 % thermal loss: 371 K
success
```
